## Localisation size and linewidth at the edge of a Frenkel exciton band

### Premises and conventions

Identical molecules occupy the sites of a lattice, and one electronic excitation moves among them. The state $|n\rangle$ has molecule $n$ excited and all others in the ground state. In this one-exciton space the Hamiltonian is

$$
H=\sum_n(\varepsilon_0+\delta_n)\,|n\rangle\langle n|-|J|\sum_{\langle n,m\rangle}\big(|n\rangle\langle m|+|m\rangle\langle n|\big),
$$

where $\langle n,m\rangle$ runs once over each pair of nearest neighbours. The following premises are used.

1. The transfer integral $J=-|J|$ is negative, so the nodeless state lies at the bottom of the band.
2. The site shifts $\delta_n$ are static and independent, with mean zero and standard deviation $\sigma$. Vibrational coupling and radiative broadening are left out.
3. States near the lower band edge are assigned the size $N^*$ of the largest segment on which disorder does not strongly mix the two lowest states. The boundary is set where the root-mean-square (r.m.s.) coupling $v$ between these states equals their spacing $\Delta$ without disorder.
4. All transition dipoles have the same component along the polarisation of the light. The absorption line is identified with the lowest state of each segment, and its width $S$ is the standard deviation of that state's energy over many segments, taken to first order in $\delta_n$.

Premise 3 rests on perturbation theory: the first-order amplitude with which disorder admixes the second state to the first has r.m.s. value $v/\Delta$. Setting this ratio to one defines a scale, and the prefactors below belong to this definition.

### The segment without disorder

Take an open chain of $M-1$ molecules, $n=1,\dots,M-1$. The functions

$$
\varphi_k(n)=\sqrt{\frac{2}{M}}\,\sin\frac{\pi k n}{M},\qquad k=1,\dots,M-1,
$$

vanish at $n=0$ and $n=M$, as the open ends require. Since $\sin\theta(n+1)+\sin\theta(n-1)=2\cos\theta\,\sin\theta n$, they are eigenstates with energies

$$
E_k=\varepsilon_0-2|J|\cos\frac{\pi k}{M}.
$$

The spacing of the two lowest levels follows from $\cos x\simeq1-x^2/2$ for $M\gg1$:

$$
\Delta=2|J|\left(\cos\frac{\pi}{M}-\cos\frac{2\pi}{M}\right)\simeq|J|\,\frac{4\pi^2-\pi^2}{M^2}=\frac{3\pi^2|J|}{M^2}.
$$

The oscillator strength of the lowest state, in units of that of one molecule, is

$$
\Big(\sum_n\varphi_1(n)\Big)^2=\frac{2}{M}\cot^2\frac{\pi}{2M}\simeq\frac{8}{\pi^2}M .
$$

The strengths of all states add up to the number of molecules, so the lowest state carries the fraction $8/\pi^2$, or 0.811. This supports premise 4.

### Disorder averaged over the segment

In the basis $\varphi_k$ the disorder has matrix elements

$$
V_{kk'}=\sum_n\delta_n\,\varphi_k(n)\varphi_{k'}(n).
$$

The shifts are independent, so cross terms vanish on averaging:

$$
\overline{V_{kk'}^2}=\sigma^2\sum_n\varphi_k^2(n)\,\varphi_{k'}^2(n).
$$

Two sums are needed. With $a=\pi n/M$,

$$
\sin^2a\,\sin^22a=\tfrac14\left(1-\tfrac12\cos2a-\cos4a+\tfrac12\cos6a\right),
$$

$$
\sin^4a=\tfrac18\left(3-4\cos2a+\cos4a\right).
$$

The term $n=0$ is zero on the left of both identities and may be added to the sums. Over $n=0,\dots,M-1$ each cosine then sums to zero for $M\ge4$. The sums are therefore $M/4$ and $3M/8$. Multiplication by $(2/M)^2$ gives

$$
v=\sqrt{\overline{V_{12}^2}}=\frac{\sigma}{\sqrt M},\qquad
S=\sqrt{\overline{V_{11}^2}}=\sqrt{\frac32}\,\frac{\sigma}{\sqrt M}.
$$

Both fall as the inverse square root of the segment size. This is exchange narrowing: an exciton spread over many molecules averages their independent shifts.

### The chain

For $M\gg1$ the number of molecules $N=M-1$ may be replaced by $M$. The condition $v=\Delta$ reads

$$
\frac{\sigma}{\sqrt{N^*}}=\frac{3\pi^2|J|}{N^{*2}} .
$$

Define the dimensionless ratio

$$
\kappa=\frac{3\pi^2|J|}{\sigma}.
$$

Multiplying the condition by $N^{*2}/\sigma$ gives $N^{*3/2}=\kappa$, hence

$$
\boxed{N^*=\left(\frac{3\pi^2|J|}{\sigma}\right)^{2/3}},\qquad
\boxed{S=\sqrt{\frac32}\,\frac{\sigma}{\kappa^{1/3}}=\sqrt{\frac32}\,\frac{|J|}{(3\pi^2)^{1/3}}\left(\frac{\sigma}{|J|}\right)^{4/3}} .
$$

The width grows faster than $\sigma$ because stronger disorder also shortens the segment and so weakens the averaging. The replacement $N\simeq M$ requires $\kappa\gg1$.

### Dimension $d$

Now take a hypercubic segment with $N\simeq M^d$ molecules and the same $|J|$ along each axis. Its eigenstates are products of the functions $\varphi_k$, and their energies, measured from $\varepsilon_0$, are sums of the chain energies. The lowest state has $k=1$ along every axis. A state of the next level has $k=2$ along one axis, so the spacing is again

$$
\Delta=\frac{3\pi^2|J|}{M^2}=3\pi^2|J|\,N^{-2/d}.
$$

The sum in the coupling factorises. The excited axis contributes $1/M$, and each of the other $d-1$ axes contributes $3/(2M)$:

$$
v=g_d\,\frac{\sigma}{\sqrt N},\qquad g_d=\left(\frac32\right)^{(d-1)/2}.
$$

In the first-order shift all $d$ axes contribute $3/(2M)$, so $S=\sqrt{3/2}\,v$ in every dimension. The ratio that decides localisation is

$$
\frac{v}{\Delta}=\frac{g_d}{\kappa}\,N^{(4-d)/(2d)} .
$$

For $d<4$ it grows with $N$, and the condition $v=\Delta$ has one solution:

$$
N^*=\left(\frac{\kappa}{g_d}\right)^{2d/(4-d)} .
$$

Inserting it in $S=\sqrt{3/2}\,g_d\,\sigma/\sqrt{N^*}$ gives

$$
\boxed{S=\sqrt{\frac32}\;\frac{g_d^{\,4/(4-d)}}{(3\pi^2)^{d/(4-d)}}\;|J|\left(\frac{\sigma}{|J|}\right)^{4/(4-d)}} .
$$

The exponent of the width is $4/3$ for a chain, $2$ for a plane and $4$ for a cubic lattice. At $d=4$ the ratio $v/\Delta$ no longer depends on $N$, and the criterion selects no size.

The exponents do not depend on where the boundary is set. If $v=\eta\Delta$ with a fixed number $\eta$ replaces $v=\Delta$, then $\kappa$ is replaced by $\eta\kappa$ in $N^*$. The prefactors change and the powers of $\sigma$ do not.

### A tube between one and two dimensions

Roll a square lattice into a tube with $C$ molecules around each ring. A segment of axial length $M$, in lattice spacings, has the eigenstates

$$
\psi_{kq}(n,c)=\varphi_k(n)\,\frac{e^{2\pi i q c/C}}{\sqrt C},
$$

where $c$ numbers the molecules of a ring and $q$ is an integer. Their energies are

$$
E_{kq}=\varepsilon_0-2|J|\cos\frac{\pi k}{M}-2|J|\cos\frac{2\pi q}{C}.
$$

**Thin tube.** Suppose first that disorder does not strongly mix the ring modes, so that the lowest states have $q=0$. The uniform ring amplitude adds a factor $1/C$ to each averaged square:

$$
v=\frac{\sigma}{\sqrt{CM}},\qquad S=\sqrt{\frac32}\,\frac{\sigma}{\sqrt{CM}} .
$$

The axial spacing is unchanged. Setting $v=3\pi^2|J|/M^2$ gives $M^{*3/2}=\kappa\sqrt C$, and therefore

$$
M^*=\kappa^{2/3}C^{1/3},\qquad N^*=CM^*=\kappa^{2/3}C^{4/3},\qquad
S=\sqrt{\frac32}\,\frac{\sigma}{\kappa^{1/3}C^{2/3}} .
$$

The tube keeps the chain exponent $4/3$, while its width is smaller than that of a single chain by the factor $C^{-2/3}$. One part of this factor, $C^{-1/2}$, comes from averaging around the ring. The other, $C^{-1/6}$, comes from the longer segment that the averaged disorder permits.

**Limit of the thin tube.** The nearest ring modes, $q=\pm1$, lie above $q=0$ by

$$
\Delta_\perp=2|J|\left(1-\cos\frac{2\pi}{C}\right)\simeq\frac{4\pi^2|J|}{C^2}\qquad(C\gg1).
$$

The r.m.s. modulus of the coupling between $q=0$ and $q=1$ at $k=1$ contains the sum $\sum|\psi_{10}|^2|\psi_{11}|^2=3/(2CM)$, so it equals $S$. Applying the same criterion to the ring modes, the thin-tube result requires $S<\Delta_\perp$. With $\sigma=3\pi^2|J|/\kappa$ this becomes

$$
\frac34\sqrt{\frac32}\left(\frac{C}{\kappa}\right)^{4/3}<1
\quad\Longleftrightarrow\quad
C<\left(\frac{32}{27}\right)^{3/8}\kappa .
$$

The numerical factor is 1.07. For a given tube the condition sets a crossover disorder

$$
\sigma_\times=\left(\frac{32}{27}\right)^{3/8}\frac{3\pi^2|J|}{C}.
$$

**Wide tube.** For $\sigma>\sigma_\times$ the ring modes mix, and the segment is taken as a square patch on the tube wall. The result for $d=2$ gives a patch side $\sqrt{N^*}=\sqrt{2/3}\,\kappa$. This is less than $C$ whenever $\sigma>\sigma_\times$, so the patch fits on the wall. The width then follows the exponent $2$:

$$
S=\sqrt{\frac32}\,\frac{\sigma^2}{2\pi^2|J|}.
$$

At $\sigma_\times$ this expression exceeds the thin-tube one by the fixed factor $\frac32(32/27)^{1/4}$, or 1.57. The two estimates thus agree there in their dependence on $|J|$ and $C$, and differ by a number.

### Numerical illustration: a model tubular cyanine aggregate

Consider a model of a tubular cyanine aggregate with assumed parameters $|J|=$ 100 meV, $\sigma=$ 30 meV and $C=$ 40 molecules per ring. The tube is longer than $M^*$, and the light is polarised along its axis.

The disorder ratio is $\kappa=$ 98.7. The crossover disorder is $\sigma_\times=$ 78.9 meV, which exceeds $\sigma$, so the thin-tube formulas apply. They give the following values, set beside those of a single chain with the same $|J|$ and $\sigma$.

| Quantity | Tube | Single chain |
|---|---|---|
| Axial length in lattice spacings | 73.0 | 21.4 |
| Molecules in the segment, $N^*$ | 2920 | 21.4 |
| Width $S$ (meV) | 0.680 | 7.95 |

The axial length of the segment exceeds the circumference of 40 spacings. The ring spacing $\Delta_\perp=$ 2.46 meV exceeds $S$, so by the criterion disorder does not strongly mix the ring modes.

Doubling $\sigma$ to 60.0 meV keeps the model below $\sigma_\times$ and multiplies the width by $2^{4/3}$, or 2.52. Above $\sigma_\times$ each doubling multiplies it by $2^2=4$. The model tube therefore responds to disorder as a chain while its excitons encircle it, and as a plane once they are confined to a patch of its wall.